Telegraph Noise in a Rapidly Switched Transistor: Averaged Trap Rates

**Q.** My small transistor shows telegraph noise: one oxide trap captures and releases an electron, and the drain current jumps between two levels. When I switch the gate off and on quickly, the noise falls by more than the lost on-time seems to explain. What should I calculate first?

**A.** Start with the probability p(t) that the trap is filled. Let c(t) be the capture rate of an empty trap and e(t) the emission rate of a filled one. Both follow the gate voltage and repeat with period T. Then

dp/dt = c(t)(1 − p) − e(t)p.

Integrate over one period:

p(t+T) − p(t) = ∫ [c(1 − p) − ep] dt′.

Write c̄ and ē for the time averages of the rates, and Λ = c̄ + ē. Since p lies between 0 and 1, it cannot change by more than ∫(c + e)dt′ = ΛT within the period. If ΛT ≪ 1, p may be taken out of the integral, with an error of at most (ΛT)². Dividing by T gives

dp/dt ≈ c̄(1 − p) − ēp,

where the derivative now describes the slow change from period to period. Its steady state follows from c̄(1 − p̄) = ēp̄:

p̄ = c̄/(c̄ + ē).

For a square wave that is on for a fraction D of the time,

c̄ = D c_on + (1 − D)c_off,
ē = D e_on + (1 − D)e_off.

**Q.** Could I average the time constants instead, or use the rates at the average gate voltage?

**A.** Neither works in general. Suppose capture has a rate of 100 s⁻¹ when on and 2.89×10⁻⁷ s⁻¹ when off, with D = 1/2. The mean rate is 50 s⁻¹, so an empty trap waits 0.02 s on average. Averaging the two capture times would give more than a million seconds, although the trap has a good chance of capture in every hundredth of a second spent on.

The average voltage fails because rates depend nonlinearly on voltage. Take a smooth drive of phase θ and period 0.1 ms, with c = 100 exp(cos θ) s⁻¹ and e = 100 exp(−2 cos θ) s⁻¹. At the mean bias, cos θ = 0, the rates are equal and the occupancy would be 0.5. Solving the time-dependent equation gives 0.3571, and the averaged rates give the same value to four digits.

**Q.** The transistor is on for half the time. Why does the trap not spend that half recovering its on-state occupancy?

**A.** It has too little time in any one on interval. To see which phase prevails, let p_i = c_i/Λ_i be the occupancy that phase i would reach if held, with Λ_i = c_i + e_i. Substituting c_i = p_iΛ_i into c̄ gives

p̄ = [DΛ_on p_on + (1 − D)Λ_off p_off]/Λ.

Each phase is weighted by its duration times its total rate. If the trap responds much faster in the off phase, that phase sets the occupancy even when the two durations are equal.

**Q.** How does occupancy enter the noise?

**A.** Let n be 0 for an empty trap and 1 for a filled one. Because n² = n, its variance is

⟨n²⟩ − ⟨n⟩² = p̄ − p̄² = 1/4 − (p̄ − 1/2)².

It is largest at one half. Switching therefore lowers the variance if it moves p̄ farther from one half than p_on was, and raises it if it moves p̄ closer.

For the spectrum we also need the memory time. Subtracting the steady state from the averaged equation shows that a deviation u = p − p̄ obeys du/ds = −Λu. The autocovariance at time lag s is thus p̄(1 − p̄)exp(−Λ|s|).

Let the trap change the current by ΔI when the transistor is on and by nothing when it is off. For frequencies far below the switching frequency, this on-off factor is replaced by its mean D, so the power acquires D². With ω = 2πf and a one-sided spectrum,

S(f) = 4D²ΔI² p̄(1 − p̄) ∫₀^∞ exp(−Λs)cos(ωs) ds
  = 4D²ΔI² p̄(1 − p̄) Λ/(Λ² + ω²).

Since p̄(1 − p̄) = c̄ē/Λ², the low-frequency plateau is

S(0) = 4D²ΔI² c̄ē/Λ³.

The mean current is also multiplied by D if the on-current is held fixed. I shall call S divided by the squared mean current the relative noise. The factor D² cancels from it, leaving the change in the trap itself.

**Q.** Why should turning the gate off speed up emission? I would expect it just to remove the electrons available for capture.

**A.** It can do both. In an n-channel device, a positive gate lowers the energy of an electron in the oxide relative to the channel. Removing the gate voltage raises the trap level again, by an amount δ.

Let ε be the trap level measured from the channel band edge, and λ the energy released when the surrounding lattice relaxes. With a dimensionless lattice coordinate q, a simple model has energy λq² for an empty trap with its electron at the band edge, and ε + λ(q − 1)² for a filled trap. The curves cross where

λq² = ε + λq² − 2λq + λ, so q = (λ + ε)/(2λ).

The capture barrier is λq² = (λ + ε)²/(4λ). The emission barrier starts from the filled minimum at ε, so it is

(λ + ε)²/(4λ) − ε = (λ − ε)²/(4λ).

If ε goes from 0 to δ on switching off, the emission barrier falls by

λ/4 − (λ − δ)²/(4λ) = δ/2 − δ²/(4λ).

The capture barrier rises by δ/2 + δ²/(4λ), and capture is further suppressed by the loss of carriers.

**Q.** Please put numbers on this.

**A.** Take a silicon transistor at 300 K with a 4 nm SiO₂ gate oxide and a trap 1 nm from the channel. Let the oxide voltage change by 0.80 V. The field changes by 2 MV/cm, so δ = 0.20 eV. With λ = 1.20 eV, the emission barrier falls by

0.20/2 − 0.20²/(4 × 1.20) = 0.0917 eV.

With kT = 0.02585 eV, emission accelerates by exp(0.0917/0.02585) ≈ 34.7. Let the band edge also move 0.40 eV away from the Fermi level, which removes carriers. With Boltzmann statistics for the carriers, capture is then multiplied by exp[−(0.40 + 0.1083)/0.02585], or about 3×10⁻⁹. Filled channel states in the on phase would change this factor by less than two, which does not matter here because off-state capture is negligible either way. The ratio c/e is multiplied by exp(−0.60/0.02585), as detailed balance requires for a total shift of 0.60 eV.

Choose both on-state rates as 100 s⁻¹, so p_on = 1/2. For D = 1/2,

c̄ = 50.0 s⁻¹,
ē = (100 + 3466.8)/2 = 1783.4 s⁻¹,
p̄ = 50.0/1833.4 = 0.0273.

The off phase has 94.5% of the weight. The variance falls from 0.25 to 0.0265, a factor of 9.42. The memory also shortens, because Λ rises from 200 to 1833.4 s⁻¹, a factor of 9.17. The relative plateau therefore falls by 9.42 × 9.17 ≈ 86, or 19.4 dB. Including D² = 1/4, the measured plateau falls by about 346, or 25.4 dB.

For absolute values, let the gate be 200 nm wide and 100 nm long. Treating the trapped charge as a uniform sheet gives a threshold step

ΔV = (charge/gate capacitance)(1 − 1/4) = 0.696 mV,

where 1/4 is the trap depth divided by the oxide thickness. A transconductance of 50 µS gives ΔI = 34.8 nA. The plateau falls from 6.05×10⁻¹⁸ to 1.75×10⁻²⁰ A²/Hz.

**Q.** Do I gain that much at every frequency?

**A.** No. Well above the corner Λ/(2π), but still far below the switching frequency, the spectrum becomes

S ≈ 4D²ΔI² (c̄ē/Λ)/ω².

Here c̄ē/Λ = c̄(1 − p̄) is the number of captures per second. It is 50 for the steady gate and 48.6 for the switched one, so the relative tail falls by less than 3%. The trap is filled nearly as often, but each stay lasts 1/ē = 0.56 ms instead of 10 ms. The corner moves from 32 to 292 Hz, and the large gain lies at low frequencies.

**Q.** How fast must I switch?

**A.** At 100 kHz, ΛT = 0.018. Following the trap through the actual square wave, without averaging the rates, gives a plateau within 0.0024% of the averaged formula. The same calculation at lower frequencies, with all rates and D held fixed, gives:

- 1 kHz: on-time occupancy 0.034, relative plateau 0.015 of the steady value.
- 100 Hz: occupancy 0.18, relative plateau 0.34.
- 10 Hz: occupancy 0.45, relative plateau 1.7.

The fast limit is 0.0116. At 10 Hz, switching has made the relative noise worse. Each on interval lasts L = 50 ms, against an on-state memory τ = 5 ms, and the off interval empties the trap. Different on intervals are then uncorrelated, so their noise powers add in proportion to D rather than D². Dividing by D² gives a slow limit of 1/D = 2.

The finite interval lowers this value. Starting empty, p = [1 − exp(−t/τ)]/2, so the variance is [1 − exp(−2t/τ)]/4. The missing part costs an effective time τ/2. Cutting off correlations at the end costs another τ. For L ≫ τ the ratio is approximately

(1/D)(1 − 3τ/(2L)) = 2(1 − 0.15) = 1.70,

which accounts for the value at 10 Hz. The program prints 1.7077 there, about 0.5% too high, because its time step of 1 ms is a fifth of τ.

**Q.** Can fast switching fail too?

**A.** Yes, in at least two ways. First, suppose switching off stops capture but leaves emission unchanged. With c_on = e_on = k and D = 1/2, we have c̄ = k/2, ē = k and Λ = 3k/2. The relative plateau changes by

[(k²/2)/(27k³/8)]/[k²/(8k³)] = (4/27)/(1/8) = 32/27 ≈ 1.19.

The occupancy moves to 1/3 and the variance falls slightly, but the memory lengthens and more than offsets it. The measured plateau still falls, because D² = 1/4.

Second, a deeper trap may be nearly full when on. Keep c_on = 100 s⁻¹ and the same off/on factors, but set e_on = 100/35.67 = 2.80 s⁻¹. The on occupancy is 0.973. Fast switching makes both mean rates 50 s⁻¹ and brings the occupancy to one half. The measured plateau rises by a factor of 2.42, even with the factor D² included. In the barrier model above the factors themselves depend on ε: a trap deepened to ε = −0.092 eV has its emission accelerated by 46.7, reaches an occupancy of 0.43, and its measured plateau rises by 2.03.

**Q.** What if my device has many traps?

**A.** Then some may move towards one half while others move away. Let x = ln(c_on/e_on), and suppose all traps have the same ΔI and the same off/on rate factors. Both c̄/c_on and ē/e_on are then common constants, so ln(c̄/ē) = x + constant. For p = 1/(1 + exp(−x)), dp/dx = p(1 − p). A wide, flat distribution of x therefore has summed variance proportional to

∫p(1 − p) dx = ∫₀¹ dp = 1,

before and after the shift. Switching gives no reduction in the total relative variance of this ensemble. If x is varied through ε in the barrier model above, the factors are not quite common, and the summed variance rises by about 9%. Its distribution over frequency may still change, since the rates change.

**Q.** How far should I trust the factor of 86 for a real transistor?

**A.** Treat it as the result for one chosen trap. The parameters are round values meant for a small silicon device. A 4 nm oxide is thick for a logic transistor with a 100 nm gate, and real current steps can differ greatly from the uniform-sheet estimate. The step cancels from the ratio if switching leaves it unchanged. The 2 MV/cm is the change of field. The surface is still depleted when off, so for dopings of 10¹⁷ to 10¹⁸ cm⁻³ the on-state field is about 2.4 to 3.3 MV/cm, a quarter to a third of a rough 10 MV/cm breakdown field.

One correction comes from filled channel states, which block emission when the gate is on. If the whole change of oxide field ends on channel electrons in a single two-valley subband, their density is 4.3×10¹² cm⁻², and 35% of the states at the band edge are empty; with higher subbands and depletion charge included, about half are empty. Applying the 35% to all emission would raise the factor from 86 to about 650, but this is an upper bound. It places the Fermi level 0.016 eV above the band edge, whereas equal on-state rates with ε = 0 place it at the edge in this model. Emission also reaches higher, emptier states, and summing the rates over all channel states with the same barriers gives about 190 with the Fermi level at the edge and about 250 with it 0.016 eV above. The model also ignores confinement. The lowest subband drops by 0.07 to 0.09 eV relative to the interface band edge on switching off, which adds to δ and alone would raise the factor about tenfold; the weaker overlap of the off-state wavefunction with the trap works against this and is not estimated here. In the other direction, the off-state tunnelling barrier is higher and, for a 3.1 eV barrier and an oxide mass of 0.5 electron masses, multiplies both off rates by 0.81 (0.85 for a mass of 0.3), which alone lowers the factor to 59. At 358 K, with the on-state rates and energy shifts held fixed, it is 30.

For your device, measure capture and emission times against steady gate bias where the trap is visible. The off-state emission rate matters most here, and it must be found separately, for example from how often the trap is still filled after an off pulse of varied length. The numerical output below gives the remaining values.

Calculated quantities

```
Temperature: 300 K; kT: 0.02585 eV
Oxide thickness: 4.0 nm
Trap depth: 1.0 nm
Gate width, length: 200, 100 nm
Transconductance: 50 uS
Oxide voltage change: 0.80 V
Surface energy change: 0.40 eV
Trap level shift: 0.20 eV
Relaxation energy: 1.20 eV
Duty: 0.50; switching: 100 kHz
On capture, emission: 100, 100 1/s
Off capture: 2.89e-07 1/s
Off emission: 3466.8 1/s
Emission acceleration: 34.67 (ratio)
Mean capture: 50.00 1/s
Mean emission: 1783.4 1/s
Off-phase weight: 0.9455 (fraction)
On occupancy: 0.5000 (fraction)
Switched occupancy, formula: 0.02727 (fraction)
Switched occupancy, waveform: 0.02727 (fraction)
Occupancy variance reduction: 9.42 (ratio)
Static corner: 31.8 Hz
Switched corner: 291.8 Hz
Threshold step: 0.696 mV
Current step: 34.80 nA
Static plateau: 6.055e-18 A^2/Hz
Switched plateau: 1.752e-20 A^2/Hz
Raw plateau reduction: 345.6 (ratio)
Raw plateau reduction: 25.39 dB
Relative plateau reduction: 86.4 (ratio)
Relative reduction: 19.36 dB
High-frequency relative tail: 0.9727 (switched/static)
At 10 Hz: on occupancy 0.4500, relative plateau 1.7077
At 100 Hz: on occupancy 0.1839, relative plateau 0.3363
At 1000 Hz: on occupancy 0.0337, relative plateau 0.0148
At 10000 Hz: on occupancy 0.0273, relative plateau 0.0116
At 100000 Hz: on occupancy 0.0273, relative plateau 0.0116
Carrier removal only: relative plateau 1.1852 (ratio)
Deep trap on occupancy: 0.9727 (fraction)
Deep trap switched occupancy: 0.5000 (fraction)
Deep trap raw plateau: 2.422 (switched/static)
Flat ensemble variance: 1.00000 (switched/static)
Smooth-wave occupancy: 0.3571; mean-rate value 0.3571
Error growth for doubled period: 4.018 (ratio)
Finite-period plateau error: 0.0024 percent
Tunnelling off/on factor: 0.812 (ratio)
Relative reduction with tunnelling: 58.8 (ratio)
Implied attempt rate: 3.09e+12 1/s
Sheet density bound: 4.31e+12 1/cm^2
Band-edge empty fraction: 0.350 (fraction)
Relative reduction with blocking: 645.3 (ratio)
At 358 K: acceleration 19.52, relative reduction 30.4
Oxide field: 2.00 MV/cm; rough breakdown: 10 MV/cm
Field/breakdown: 0.20 (ratio)
```
